**Coarsening of isotropic mounds with a selected slope**

The program examines the scaling law $L^3=L_0^3+G\sqrt{K\nu}\,t$ for $h_t=-\nabla\cdot[\nu\mathbf m(1-m^2/m_0^2)]-K\nabla^4h$, with $\mathbf m=\nabla h$. Here $h$ is the height, $m_0$ the selected slope, $\nu$ and $K$ the uphill and smoothing coefficients, and $L=2\pi w/s$ the lateral size from rms height $w$ and rms slope $s$. It asserts the variational form, the change of units, the fastest wavelength, the edge energies, the dissipation balance and the slope deficit. It also asserts that the exponents of $w$ and $1/e$ lie within 0.08 of 1/3, where $e$ is the Lyapunov functional per area, and that the exponent of $L$ lies within 0.08 of its expected finite-time value. The output gives 0.298, 0.303 and 0.254 for these exponents; one run of this length does not separate 1/3 from 1/4. The product $ew$ is constant to a relative spread of 0.6%, and the fitted slope of $w^3$, 0.0408, agrees with 0.0401 from the measured correlation of $h$ with $h_t$. Ridges that stay uniform along their length hardly coarsen, which shows that the energy balance alone does not guarantee growth. For the rough Fe(001) example the mounds are 29 nm wide after 100 layers. The printed current ratio of 0.50 does not measure the effect of the neglected up-down asymmetry: the terrace relation $\nu=Fl^2/2$ behind it, with flux $F$ and diffusion length $l$, holds at most for slopes below about 0.03, whereas the largest uphill current is taken at slope 0.14.

## Program and output

```python
# Result under test: isotropic mound growth with a selected slope m0,
#   h_t = -div[ nu*m*(1-|m|^2/m0^2) ] - K*laplacian^2 h,   m = grad h,
# coarsens laterally as L^3 = L0^3 + G*sqrt(K*nu)*t when growth is self-similar
# and L far exceeds the edge width.
# Symbols: h height (mean removed), w rms height, s rms slope, L = 2*pi*w/s,
# e Lyapunov functional per area, xi = sqrt(K/nu) length unit,
# xi^2/nu time unit, m0*xi height unit, rho correlation of h with h_t.
# Simulations use nu = K = m0 = 1; the example restores nm and s.
import numpy as np
from types import SimpleNamespace
from scipy.fft import rfft2, irfft2
from scipy.integrate import trapezoid
from scipy.constants import k as k_boltzmann, e as e_charge


def make_grid(nx, ny, lx, ly):
    kx = 2*np.pi*np.fft.fftfreq(nx, lx/nx)[:, None]
    ky = 2*np.pi*np.fft.rfftfreq(ny, ly/ny)[None, :]
    gx, gy = 1j*kx, 1j*ky
    gx[nx//2, 0] = 0          # odd derivative of the Nyquist mode is zero
    gy[0, -1] = 0
    weight = np.full((1, ny//2+1), 2.0)
    weight[0, 0] = weight[0, -1] = 1.0
    k2 = kx**2 + ky**2
    return SimpleNamespace(shape=(nx, ny), gx=gx, gy=gy, k2=k2, k4=k2**2,
                           weight=weight, norm=float(nx*ny)**2)


def inner(f, q, g):
    """Area average of the product of two real fields given by transforms."""
    return np.sum(g.weight*(f.real*q.real + f.imag*q.imag))/g.norm


def slopes(hh, g, tilt):
    return irfft2(g.gx*hh, s=g.shape), irfft2(g.gy*hh, s=g.shape) + tilt


def rate(hh, g, tilt=0.0, nu=1.0, K=1.0, m0=1.0):
    mx, my = slopes(hh, g, tilt)
    f = nu*(1 - (mx*mx + my*my)/m0**2)
    return -(g.gx*rfft2(f*mx) + g.gy*rfft2(f*my)) - K*g.k4*hh


def energy(hh, g, tilt=0.0):
    mx, my = slopes(hh, g, tilt)
    return (np.mean((1 - mx*mx - my*my)**2)/4
            + inner(g.k2*hh, g.k2*hh, g)/2)


def run(hh, g, stages, tilt=0.0):
    """Second-order exponential time stepping; stages = [(dt, t_end), ...]."""
    t, samples, dissipation = 0.0, [], []
    c = -(g.k4 + g.k2)
    for dt, t_end in stages:
        z = dt*c
        z[0, 0] = -1.0
        p1 = dt*np.expm1(z)/z
        p2 = dt*(np.expm1(z) - z)/z**2
        p1[0, 0] = p2[0, 0] = 0.0
        for i in range(int(round((t_end - t)/dt))):
            r = rate(hh, g, tilt)
            d = inner(r, r, g)
            dissipation.append((t, d))
            if i % 10 == 0:
                w = np.sqrt(inner(hh, hh, g))
                s = np.sqrt(inner(g.k2*hh, hh, g))
                rho = inner(hh, r, g)/(w*np.sqrt(d) + 1e-300)
                samples.append((t, w, s, energy(hh, g, tilt), rho))
            a = hh + p1*r
            ra = rate(a, g, tilt)
            hh = a + p2*((ra - c*a) - (r - c*hh))
            t += dt
    return hh, np.array(samples), np.array(dissipation)


rng = np.random.default_rng(7)

# --- Example parameters (rough, regime of room-temperature Fe(001) growth) ---
nu, K, m0 = 0.5, 1.0, 0.25            # nm^2/s, nm^4/s, slope
flux, layers = 0.05, 100.0            # layers/s, deposited layers
layer_height, site = 0.143, 0.287     # nm, nm
temperature, barrier = 300.0, 0.45    # K, eV (adatom hopping)
xi = np.sqrt(K/nu)
tau = xi**2/nu

# --- Variational form, change of units, fastest-growing wavelength ---
small = make_grid(32, 32, 30.0, 30.0)
h0 = rfft2(rng.normal(size=(32, 32)))
h0[0, 0] = 0
h0 = h0*np.exp(-small.k2)*3
direction = rfft2(rng.normal(size=(32, 32)))*np.exp(-small.k2)
direction[0, 0] = 0
eps = 1e-4
numeric = (energy(h0+eps*direction, small)
           - energy(h0-eps*direction, small))/(2*eps)
analytic = -inner(rate(h0, small), direction, small)
assert abs(numeric - analytic) < 1e-5*abs(analytic) + 1e-8

scaled = make_grid(32, 32, 30.0*xi, 30.0*xi)
lhs = rate(h0*m0*xi, scaled, nu=nu, K=K, m0=m0)
rhs = m0*xi/tau*rate(h0, small)
assert np.max(abs(lhs - rhs)) < 1e-9*np.max(abs(rhs))

box, n = 200.0, 160
grid = make_grid(n, n, box, box)
noise = rfft2(rng.normal(size=(n, n)))
noise[0, 0] = 0
faint = 1e-6*noise
growth = np.full(faint.shape, -np.inf)
ok = abs(faint) > 1e-7*np.max(abs(faint))
growth[ok] = (rate(faint, grid)[ok]/faint[ok]).real
k_fast = np.sqrt(grid.k2.ravel()[np.argmax(growth)])
assert abs(k_fast - 1/np.sqrt(2)) < 0.02      # spacing of grid wavenumbers
assert abs(np.max(growth) - 0.25) < 0.002


# --- Straight edges: energy of relaxed profiles, normal and oblique ---
def ridge_run(tangential, t_end):
    length, nx = 50.0, 64
    g = make_grid(nx, 4, length, 4.0)
    a = np.sqrt(1 - tangential**2)
    x = np.arange(nx)*length/nx
    edges = np.array([0.0, 10.0, 25.0, 40.0, 50.0])
    sign = np.where(np.searchsorted(edges, x, side='right') % 2 == 1, 1, -1)
    dist = np.min(abs(x[:, None] - edges[None, :]), axis=1)
    slope = sign*a*np.tanh(a*dist/np.sqrt(2))
    mhat = rfft2(np.repeat(slope[:, None], 4, axis=1))
    safe = np.where(g.gx == 0, 1.0, g.gx)
    hh = mhat/safe*(g.gx != 0)
    hh, samples, _ = run(hh, g, [(0.5, t_end)], tangential)
    return energy(hh, g, tangential)*length/4, samples


def edge_formula(a):
    return 2*np.sqrt(2)/3*a**3


edge_normal, ridge = ridge_run(0.0, 900.0)
edge_oblique, _ = ridge_run(0.6, 60.0)
assert abs(edge_normal/edge_formula(1.0) - 1) < 5e-3
assert abs(edge_oblique/edge_formula(0.8) - 1) < 5e-3

# --- Two-dimensional coarsening ---
final, samples, diss = run(0.3*noise, grid,
                           [(0.2, 50.0), (0.5, 900.0), (1.0, 2100.0)])
t, w, s, e, rho = samples.T
L = 2*np.pi*w/s
first = np.searchsorted(t, 80.0 - 1e-6)
inside = (diss[:, 0] > t[first]-1e-6) & (diss[:, 0] < t[-1]+1e-6)
lost = e[first] - e[-1]
dissipated = trapezoid(diss[inside, 1], diss[inside, 0])
assert abs(dissipated/lost - 1) < 0.03        # time-step error

# Slope deficit: exact balance obtained by multiplying the equation by h.
mx, my = slopes(final, grid, 0.0)
deficit = 1 - np.mean(mx*mx + my*my)
balance = (np.mean((1 - mx*mx - my*my)**2)
           + inner(grid.k2*final, grid.k2*final, grid)
           + inner(final, rate(final, grid), grid))
assert abs(deficit - balance) < 1e-5

# Log-spaced times give each factor of time equal weight.
times = np.geomspace(200.0, 2080.0, 400)
wl, Ll, el, rl, sl = (np.interp(times, t, q) for q in (w, L, e, rho, s))


def exponent(q):
    return np.polyfit(np.log(times), np.log(q), 1)[0]


product = el*wl
A = np.mean(product)
assert np.std(product)/A < 0.12
rho_mean = np.mean(rl)

# Rounded edges lower the rms slope: 1 - s^2 = q/w with q = A*(3 + rho^2).
q_formula = A*(3 + rho_mean**2)
q_measured = np.mean((1 - sl**2)*wl)
# The formula assumes that the two parts of e are equal, as in straight edges;
# for the whole surface this is only approximate.
assert abs(q_formula/q_measured - 1) < 0.15, (q_formula, q_measured)


def lateral(rms_height):
    return 2*np.pi*rms_height/np.sqrt(1 - q_formula/rms_height)


n_L, n_w, n_e = exponent(Ll), exponent(wl), exponent(1/el)
pure_law = np.mean(wl/times**(1/3))*times**(1/3)
n_L_expected = exponent(lateral(pure_law))
# The tolerance covers sampling error and finite-time departures from a power law.
for value, target in ((n_w, 1/3), (n_e, 1/3), (n_L, n_L_expected)):
    assert abs(value - target) < 0.08, (n_L, n_L_expected, n_w, n_e)

# Relative sampling errors are similar at all times, hence the weights.
G_w, w_offset = np.polyfit(times, wl**3, 1, w=1/wl**3)
G_closure = 3*A*rho_mean**2
# Statistical tolerance: w^3 triples the sampling error of some tens of mounds.
assert abs(G_closure/G_w - 1) < 0.4, (G_closure, G_w)
assert G_w < 3*A
bound_ratio = (w[-1]-w[first])**2/((t[-1]-t[first])*lost)
assert 0 < bound_ratio < 1

# Ridges uniform along their length nearly stop, although the energy balance
# would allow growth.
i20 = np.searchsorted(ridge[:, 0], 20.0)
w_ridge = ridge[i20, 1]
ridge_change = abs(ridge[-1, 1]/w_ridge - 1)
ridge_allowed = (1 + G_w*(ridge[-1, 0]-ridge[i20, 0])/w_ridge**3)**(1/3) - 1
assert ridge_change < 0.01 and ridge_allowed > 0.05, (ridge_change,
                                                     ridge_allowed)

# --- Terrace with a perfectly reflecting descending edge: D n'' = -F ---
m = 400
dx = 1.0/m
matrix = (np.diag(-2*np.ones(m)) + np.diag(np.ones(m-1), 1)
          + np.diag(np.ones(m-1), -1))
matrix[-1, -2] = 2.0
density = np.concatenate(([0.0], np.linalg.solve(matrix, -dx**2*np.ones(m))))
mean_density = trapezoid(density, dx=dx)      # units F*l^2/D
mean_current = density[-1] - density[0]       # units F*l
assert abs(mean_density - 1/3) < 1e-4 and abs(mean_current - 1/2) < 1e-4

# --- Worked example in nm and s ---
time_s = layers/flux
T = time_s/tau
assert times[0] < T < times[-1]               # inside the fitted range
w_T = (w_offset + G_w*T)**(1/3)
L_T = lateral(w_T)
L_direct = np.interp(T, t, L)
assert abs(L_T/L_direct - 1) < 0.1            # sampling error of one run
L_nm, w_nm = xi*L_T, m0*xi*w_T
L_quarter = xi*lateral(np.interp(80.0, t, w)*(T/80.0)**0.25)
l_diff = np.sqrt(nu/(mean_current*flux))
shot = layer_height*np.sqrt(layers*site**2/L_nm**2)
edge_width = np.sqrt(2)*xi
asym = layer_height*flux*l_diff**2*mean_density/edge_width
slope_grid = np.linspace(0, m0, 2001)
uphill_max = np.max(nu*slope_grid*(1-(slope_grid/m0)**2))
kT_slope = barrier*e_charge/(6*k_boltzmann)
warm = np.exp(kT_slope*(1/temperature - 1/(temperature+10))) - 1

print("SIMULATION (units xi, xi^2/nu, m0*xi)")
print(f"box side, grid points per side: {box:.0f} xi, {n}")
print(f"fastest wavenumber, growth rate: {k_fast:.4f}, {np.max(growth):.4f}")
print(f"variational derivative, numeric/formula: {numeric/analytic:.7f}")
print(f"normal edge energy, relaxed: {edge_normal:.5f}")
print(f"normal edge energy, formula: {edge_formula(1.0):.5f}")
print(f"oblique edge energy (a=0.8), relaxed: {edge_oblique:.5f}")
print(f"oblique edge energy (a=0.8), formula: {edge_formula(0.8):.5f}")
print(f"functional lost, t={t[first]:.0f} to {t[-1]:.0f}: {lost:.5f}")
print(f"integrated dissipation, same interval: {dissipated:.5f}")
print(f"final 1-s^2, and its exact balance: {deficit:.5f}, {balance:.5f}")
print(f"fit window in time: {times[0]:.0f} to {times[-1]:.0f}")
print(f"L at start and end of window: {Ll[0]:.2f}, {Ll[-1]:.2f}")
print(f"(box/L)^2 at start and end: {(box/Ll[0])**2:.0f}, "
      f"{(box/Ll[-1])**2:.0f}")
print(f"w at start and end of window: {wl[0]:.3f}, {wl[-1]:.3f}")
print(f"e at start and end of window: {el[0]:.4f}, {el[-1]:.4f}")
print(f"rms slope at start and end: {sl[0]:.3f}, {sl[-1]:.3f}")
print(f"exponent of w: {n_w:.3f}")
print(f"exponent of 1/e: {n_e:.3f}")
print(f"exponent of L, measured: {n_L:.3f}")
print(f"exponent of L, expected at these times: {n_L_expected:.3f}")
print(f"A = mean of e*w, relative spread: {A:.4f}, {np.std(product)/A:.3f}")
print(f"mean correlation rho: {rho_mean:.3f}")
print(f"(1-s^2)*w, measured and A*(3+rho^2): {q_measured:.3f}, "
      f"{q_formula:.3f}")
print(f"slope of w^3 against t, and offset: {G_w:.4f}, {w_offset:.2f}")
print(f"slope of w^3 from 3*A*rho^2: {G_closure:.4f}")
print(f"upper limit 3*A: {3*A:.4f}")
print(f"(dw)^2/(dt*de), must be below 1: {bound_ratio:.4f}")
print(f"late-time G of L^3, (2 pi)^3 * slope: {(2*np.pi)**3*G_w:.1f}")
print(f"straight ridges, relative change of w (grid-limited): {ridge_change:.1e}")
print(f"change the 2D law would give them: {ridge_allowed:.3f}")
print("EXAMPLE (rough Fe(001) regime)")
print(f"nu, K: {nu:.2f} nm^2/s, {K:.2f} nm^4/s")
print(f"selected slope, angle: {m0:.2f}, {np.degrees(np.arctan(m0)):.1f} deg")
print(f"flux, deposit: {flux:.2f} layers/s, {layers:.0f} layers")
print(f"layer height, site spacing: {layer_height:.3f} nm, {site:.3f} nm")
print(f"xi, time unit: {xi:.3f} nm, {tau:.2f} s")
print(f"first mound wavelength: {2*np.pi*np.sqrt(2)*xi:.1f} nm")
print(f"growth time, in time units: {time_s:.0f} s, {T:.0f}")
print(f"scaled w and L from the law: {w_T:.3f}, {L_T:.2f}")
print(f"scaled L read directly from the run: {L_direct:.2f}")
print(f"lateral mound size L: {L_nm:.1f} nm = {10*L_nm:.0f} angstrom")
print(f"rms height w: {w_nm:.2f} nm = {10*w_nm:.1f} angstrom")
print("NEGLECTED EFFECTS")
print(f"L if w grew as t^(1/4) from time unit 80 on: {L_quarter:.1f} nm")
print(f"shot-noise height over one mound: {shot:.4f} nm")
print(f"layer height / rms height: {layer_height/w_nm:.3f}")
print(f"terrace width at m0, edge width: {layer_height/m0:.2f}, "
      f"{edge_width:.2f} nm")
print(f"terrace mean density, current: {mean_density:.4f} F*l^2/D, "
      f"{mean_current:.4f} F*l")
print(f"diffusion length implied by nu: {l_diff:.2f} nm")
print(f"asymmetric edge current: {asym:.4f} nm^2/s")
print(f"largest uphill current: {uphill_max:.4f} nm^2/s")
print(f"ratio of these currents: {asym/uphill_max:.2f}")
print(f"temperature, hopping barrier: {temperature:.0f} K, {barrier:.2f} eV")
print(f"change of L for +10 K: {100*warm:.1f} %")
print("success")
```

Output:

```
SIMULATION (units xi, xi^2/nu, m0*xi)
box side, grid points per side: 200 xi, 160
fastest wavenumber, growth rate: 0.7060, 0.2500
variational derivative, numeric/formula: 1.0000000
normal edge energy, relaxed: 0.94281
normal edge energy, formula: 0.94281
oblique edge energy (a=0.8), relaxed: 0.48268
oblique edge energy (a=0.8), formula: 0.48272
functional lost, t=80 to 2090: 0.08386
integrated dissipation, same interval: 0.08455
final 1-s^2, and its exact balance: 0.15488, 0.15488
fit window in time: 200 to 2080
L at start and end of window: 16.38, 29.62
(box/L)^2 at start and end: 149, 46
w at start and end of window: 2.165, 4.333
e at start and end of window: 0.1073, 0.0532
rms slope at start and end: 0.830, 0.919
exponent of w: 0.298
exponent of 1/e: 0.303
exponent of L, measured: 0.254
exponent of L, expected at these times: 0.281
A = mean of e*w, relative spread: 0.2343, 0.006
mean correlation rho: 0.239
(1-s^2)*w, measured and A*(3+rho^2): 0.679, 0.716
slope of w^3 against t, and offset: 0.0408, 2.43
slope of w^3 from 3*A*rho^2: 0.0401
upper limit 3*A: 0.7029
(dw)^2/(dt*de), must be below 1: 0.0429
late-time G of L^3, (2 pi)^3 * slope: 10.1
straight ridges, relative change of w (grid-limited): 2.9e-04
change the 2D law would give them: 0.178
EXAMPLE (rough Fe(001) regime)
nu, K: 0.50 nm^2/s, 1.00 nm^4/s
selected slope, angle: 0.25, 14.0 deg
flux, deposit: 0.05 layers/s, 100 layers
layer height, site spacing: 0.143 nm, 0.287 nm
xi, time unit: 1.414 nm, 4.00 s
first mound wavelength: 12.6 nm
growth time, in time units: 2000 s, 500
scaled w and L from the law: 2.837, 20.62
scaled L read directly from the run: 20.81
lateral mound size L: 29.2 nm = 292 angstrom
rms height w: 1.00 nm = 10.0 angstrom
NEGLECTED EFFECTS
L if w grew as t^(1/4) from time unit 80 on: 27.2 nm
shot-noise height over one mound: 0.0141 nm
layer height / rms height: 0.143
terrace width at m0, edge width: 0.57, 2.00 nm
terrace mean density, current: 0.3333 F*l^2/D, 0.5000 F*l
diffusion length implied by nu: 4.47 nm
asymmetric edge current: 0.0238 nm^2/s
largest uphill current: 0.0481 nm^2/s
ratio of these currents: 0.50
temperature, hopping barrier: 300 K, 0.45 eV
change of L for +10 K: 9.8 %
success
```
